# How far heat spreads in silicon during millisecond and second-long heating: test program

```python
# Result under test: constant heating of one face for a time t puts heat at an
# rms depth sqrt(D*t) in a deep solid; a wafer of thickness W is crossed when
# t is several times W**2/D, and its two faces are then almost equally hot.
# D: thermal diffusivity; g: temperature gradient at the heated face (flux over
# conductivity), set to 1 and rescaled later; temperature rises are k_B*T in eV.
# The reference solution is a finite-volume grid with Fourier's law between
# cells, no loss at the far face, and exact evolution in time by eigenmodes.
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal

ANGSTROM = constants.angstrom
D = 0.1e-4 / ANGSTROM**2            # 0.1 cm2/s in angstrom^2/s
W = 700e-6 / ANGSTROM               # wafer thickness, angstrom
R = 150e-3 / ANGSTROM               # wafer radius, angstrom
SHORT, LONG = 1e-3, 1.0             # heating times, s
FRONT_RISE = 0.1                    # chosen front-face rise, eV
CELLS = 700
KELVIN_PER_EV = constants.e / constants.k
MICRON = 1e-6 / ANGSTROM            # angstrom per micrometre


def grid_modes(length):
    h = length / CELLS
    diagonal = np.full(CELLS, -2.0)
    diagonal[[0, -1]] = -1.0
    rates, modes = eigh_tridiagonal(diagonal * D / h**2,
                                    np.full(CELLS - 1, D / h**2))
    return h, rates, modes


def heated(grid, duration):
    """Cell temperatures after constant heating of the first face, g = 1."""
    h, rates, modes = grid
    z = rates * duration
    small = np.abs(z) < 1e-12
    safe = np.where(small, 1.0, z)
    growth = duration * np.where(small, 1.0, np.expm1(safe) / safe)
    return modes @ (growth * modes[0] * D / h)


def front(grid, theta):
    return theta[0] + grid[0] / 2   # extrapolate half a cell with slope -1


def rms_depth(grid, theta):
    x = (np.arange(CELLS) + 0.5) * grid[0]
    return np.sqrt(np.sum(x**2 * theta) / np.sum(theta))


def gaussian_sum(x, duration):
    """Sum of spreading surface doses; integration variable is sqrt(age)."""
    def dose(u):
        return 2 * np.sqrt(D / np.pi) * np.exp(-x**2 / (4 * D * u**2))
    return quad(dose, 0, np.sqrt(duration), epsabs=0, epsrel=1e-9)[0]


wafer = grid_modes(W)
L_short, L_long = np.sqrt(D * SHORT), np.sqrt(D * LONG)

# Moment law in the regime where the far face is not reached
for duration in (0.25e-3, SHORT):
    measured = rms_depth(wafer, heated(wafer, duration))
    assert abs(measured / np.sqrt(D * duration) - 1) < 1e-3

# Millisecond pulse: surface rise, profile and shares of heat
brief = heated(wafer, SHORT)
brief_front = front(wafer, brief)
assert abs(brief_front / (2 * L_short / np.sqrt(np.pi)) - 1) < 1e-3
cell_L = round(L_short / wafer[0])
at_L = (brief[cell_L - 1] + brief[cell_L]) / 2
at_2L = (brief[2 * cell_L - 1] + brief[2 * cell_L]) / 2
assert abs(at_L / gaussian_sum(L_short, SHORT) - 1) < 2e-3
assert abs(at_2L / gaussian_sum(2 * L_short, SHORT) - 1) < 2e-3
# Reflection at the insulated back doubles the deep-solid value there
assert abs(brief[-1] / (2 * gaussian_sum(W, SHORT)) - 1) < 1e-2
share_L = brief[cell_L:].sum() / brief.sum()
share_2L = brief[2 * cell_L:].sum() / brief.sum()
assert share_L < 1 and share_2L < 1 / 4
share_half = brief[CELLS // 2:].sum() / brief.sum()
bound_half = (L_short / (W / 2))**2
assert share_half < bound_half

# Second-long heating: finite-wafer profile, decay rate and 90 percent time
steady = heated(wafer, LONG)
steady_front = front(wafer, steady)
fourier = D * LONG / W**2
x_cells = (np.arange(CELLS) + 0.5) * wafer[0]
profile = W * (fourier + (1 - x_cells / W)**2 / 2 - 1 / 6)
assert np.max(np.abs(steady - profile)) < 1e-4 * W
ratio = (fourier - 1 / 6) / (fourier + 1 / 3)
assert abs(steady[-1] / steady_front - ratio) < 1e-4
decay_time = W**2 / (np.pi**2 * D)
assert abs(-wafer[1][-2] * decay_time - 1) < 1e-3
t90 = 14 / 3 * W**2 / D
late = heated(wafer, t90)
assert abs(late[-1] / front(wafer, late) - 0.9) < 1e-3

# Heat of the short pulse after the source is off for 0.1 s (superposition)
rest = 0.1
after = heated(wafer, SHORT + rest) - heated(wafer, rest)
final_ratio = np.sqrt(np.pi) * L_short / (2 * W)
assert np.max(np.abs(after / brief_front - final_ratio)) < 1e-3 * final_ratio

# Sideways: strip as long as the radius, heated at one end for the long time
strip = grid_modes(R)
side = heated(strip, LONG)
side_rms = rms_depth(strip, side)
assert abs(side_rms / L_long - 1) < 5e-3     # cell width is 7% of the depth
assert abs(side[-1]) < 1e-9 * front(strip, side)

back_short = FRONT_RISE * brief[-1] / brief_front
back_long = FRONT_RISE * steady[-1] / steady_front
gap_long = FRONT_RISE - back_long


def show(label, value, unit, digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


print("INPUTS")
show("thermal diffusivity", D, "angstrom^2/s")
show("wafer thickness", W, "angstrom")
show("wafer radius", R, "angstrom")
show("short heating time", SHORT, "s")
show("long heating time", LONG, "s")
show("front-face rise in both cases", FRONT_RISE, "eV")
show("  the same in kelvin", FRONT_RISE * KELVIN_PER_EV, "K")
print("SHORT HEATING")
show("sqrt(D t)", L_short, "angstrom")
show("  the same in micrometres", L_short / MICRON, "micrometre")
show("rms depth from the grid", rms_depth(wafer, brief), "angstrom", 5)
show("sqrt(D t) / thickness", L_short / W, "")
show("rise at depth sqrt(D t)", FRONT_RISE * at_L / brief_front, "eV", 3)
show("rise at depth 2 sqrt(D t)", FRONT_RISE * at_2L / brief_front, "eV", 3)
show("share of heat beyond sqrt(D t)", share_L, "", 3)
show("share of heat beyond 2 sqrt(D t)", share_2L, "", 3)
show("share of heat in the back half", share_half, "", 2)
show("upper bound on that share", bound_half, "", 3)
show("back-face rise at end of pulse", back_short, "eV", 2)
show("final uniform rise / peak front rise", final_ratio, "", 3)
show("final uniform rise", FRONT_RISE * final_ratio, "eV", 3)
show("  the same in kelvin", FRONT_RISE * final_ratio * KELVIN_PER_EV, "K", 3)
print("LONG HEATING")
show("sqrt(D t)", L_long, "angstrom")
show("  the same in micrometres", L_long / MICRON, "micrometre")
show("sqrt(D t) / thickness", L_long / W, "")
show("D t / thickness^2", fourier, "")
show("rms depth of heat in the real wafer", rms_depth(wafer, steady), "angstrom")
show("back rise / front rise", ratio, "")
show("back-face rise", back_long, "eV")
show("front-to-back difference", gap_long, "eV", 3)
show("  the same in kelvin", gap_long * KELVIN_PER_EV, "K", 3)
print("TIMES AND LIMITS")
show("thickness^2 / D", W**2 / D, "s", 3)
show("slowest transient decay time", decay_time, "s", 3)
show("time for back to reach 90% of front", t90, "s", 3)
show("short-pulse sqrt(D t) in a deep solid if D is 9 times larger", np.sqrt(9 * D * SHORT), "angstrom")
show("sideways rms spread in the long time (grid)", side_rms, "angstrom", 3)
show("sqrt(D t) / radius, long time", L_long / R, "", 3)
show("radius^2 / D", R**2 / D, "s", 3)
print("every check passed")
```

Running it gives:

```
INPUTS
thermal diffusivity: 1e+15 angstrom^2/s
wafer thickness: 7e+06 angstrom
wafer radius: 1.5e+09 angstrom
short heating time: 0.001 s
long heating time: 1 s
front-face rise in both cases: 0.1 eV
  the same in kelvin: 1160 K
SHORT HEATING
sqrt(D t): 1e+06 angstrom
  the same in micrometres: 100 micrometre
rms depth from the grid: 1e+06 angstrom
sqrt(D t) / thickness: 0.1429
rise at depth sqrt(D t): 0.0354 eV
rise at depth 2 sqrt(D t): 0.00891 eV
share of heat beyond sqrt(D t): 0.28
share of heat beyond 2 sqrt(D t): 0.0568
share of heat in the back half: 0.0026
upper bound on that share: 0.0816
back-face rise at end of pulse: 3.5e-08 eV
final uniform rise / peak front rise: 0.127
final uniform rise: 0.0127 eV
  the same in kelvin: 147 K
LONG HEATING
sqrt(D t): 3.162e+07 angstrom
  the same in micrometres: 3162 micrometre
sqrt(D t) / thickness: 4.518
D t / thickness^2: 20.41
rms depth of heat in the real wafer: 4.03e+06 angstrom
back rise / front rise: 0.9759
back-face rise: 0.09759 eV
front-to-back difference: 0.00241 eV
  the same in kelvin: 28 K
TIMES AND LIMITS
thickness^2 / D: 0.049 s
slowest transient decay time: 0.00496 s
time for back to reach 90% of front: 0.229 s
short-pulse sqrt(D t) in a deep solid if D is 9 times larger: 3e+06 angstrom
sideways rms spread in the long time (grid): 3.16e+07 angstrom
sqrt(D t) / radius, long time: 0.0211
radius^2 / D: 2.25e+03 s
every check passed
```
